# Vineyard's Prefactor for Vacancy Hopping in Harmonic Transition-State Theory: a program that tests the result

```python
"""
Result under test: harmonic transition-state theory gives the hop rate
    k = nu_star * exp(-barrier/kT),
    nu_star = (product of all N frequencies at the minimum)
              / (product of the N-1 real frequencies at the saddle).
Model: an oxygen ion (x, y, z) hops along x between two sites and squeezes
through a gate of two metal ions, which move along y by u1 and u2 (outward).
Units: nm, eV, atomic mass unit; frequencies in THz (ordinary, not angular).
V = U0 (1-x^2/a^2)^2 + ky y^2/2 + kz z^2/2 + Kg (u1^2+u2^2)/2
    + B exp(-(r1-b)/rho) + B exp(-(r2-b)/rho) - F x
r1, r2: distances from oxygen to gate ions; F: force of an applied field.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import minimize

U0, a, ky, kz, Kg = 0.55, 0.14, 400.0, 300.0, 1500.0
B0, b, rho = 0.10, 0.20, 0.03
m_ox, m_gate = 16.0, 178.5
masses = np.array([m_ox, m_ox, m_ox, m_gate, m_gate])
kB = const.k / const.e                                  # eV/K
h_THz = const.h * 1e12 / const.e                        # eV per THz
rate_unit = np.sqrt(const.e / const.atomic_mass) / 1e-9 / 1e12  # 1/ps

# ---------- stationary points and frequencies ----------
x, y, z, u1, u2, Bs, Fs = sp.symbols("x y z u1 u2 B F", real=True)
r1 = sp.sqrt(x**2 + z**2 + (b + u1 - y)**2)
r2 = sp.sqrt(x**2 + z**2 + (b + u2 + y)**2)
V_sym = (U0*(1 - x**2/a**2)**2 + ky*y**2/2 + kz*z**2/2
         + Kg*(u1**2 + u2**2)/2 - Fs*x
         + Bs*sp.exp(-(r1 - b)/rho) + Bs*sp.exp(-(r2 - b)/rho))
coords = [x, y, z, u1, u2]
arguments = coords + [Bs, Fs]
V_fun = sp.lambdify(arguments, V_sym, "numpy")
grad_fun = sp.lambdify(arguments, [sp.diff(V_sym, c) for c in coords], "numpy")
hess_fun = sp.lambdify(
    arguments, [[sp.diff(V_sym, c, d) for d in coords] for c in coords], "numpy")


def stationary(x_start, B=B0, F=0.0):
    """Newton search; returns position, energy and Hessian."""
    q = np.array([x_start, 0.0, 0.0, 0.0, 0.0])
    for _ in range(60):
        g = np.array(grad_fun(*q, B, F), dtype=float)
        q = q - np.linalg.solve(np.array(hess_fun(*q, B, F), dtype=float), g)
    g = np.array(grad_fun(*q, B, F), dtype=float)
    assert np.max(np.abs(g)) < 1e-9
    return q, float(V_fun(*q, B, F)), np.array(hess_fun(*q, B, F), dtype=float)


def frequencies(K, m):
    """Normal frequencies in THz; an imaginary one is returned as negative."""
    lam = np.linalg.eigvalsh(K / np.sqrt(np.outer(m, m)))
    return np.sign(lam) * np.sqrt(np.abs(lam)) * rate_unit / (2*np.pi)


def vineyard(K_min, K_sad, m, zero_modes=0):
    f_min, f_sad = frequencies(K_min, m), frequencies(K_sad, m)
    f_min = f_min[np.abs(f_min) > 1e-3]
    f_sad = f_sad[np.abs(f_sad) > 1e-3]
    assert len(f_min) == len(f_sad) == len(m) - zero_modes
    assert np.all(f_min > 0) and np.sum(f_sad < 0) == 1
    return np.prod(f_min) / np.prod(f_sad[f_sad > 0])


q0, E0, K0 = stationary(-a)
qs, Es, Ks = stationary(0.0)
barrier = Es - E0
f0, fs = frequencies(K0, masses), frequencies(Ks, masses)
nu_b = -fs[0]
nu_star = vineyard(K0, Ks, masses)


# ---------- flux from its definition: full configuration integrals ----------
def configuration_integral(x_nodes, x_weights, kT, E_ref):
    grid = np.linspace(-8, 8, 41)
    yn, zn, un = (grid*np.sqrt(kT/s) for s in (ky, kz, Kg))
    X, Y, Z = np.meshgrid(x_nodes, yn, zn, indexing="ij")
    gate = np.zeros_like(X)
    for u in un:
        r = np.sqrt(X**2 + Z**2 + (b + u - Y)**2)
        gate += np.exp(-(Kg*u*u/2 + B0*np.exp(-(r - b)/rho))/kT)
    both_gates = gate * gate[:, ::-1, :]     # second ion: mirror image in y
    V_ox = U0*(1 - X**2/a**2)**2 + ky*Y**2/2 + kz*Z**2/2
    total = np.sum(x_weights[:, None, None]
                   * np.exp(-(V_ox - E_ref)/kT) * both_gates)
    return total * (yn[1]-yn[0]) * (zn[1]-zn[0]) * (un[1]-un[0])**2


def flux_prefactor(T):
    """One-way flux through x=0 per occupied well, times exp(barrier/kT)."""
    kT = kB*T
    xn = np.linspace(-0.26, 0.0, 131)
    w = np.full(xn.size, xn[1]-xn[0])
    w[0] *= 0.5
    w[-1] *= 0.5
    surface = configuration_integral(np.array([0.0]), np.array([1.0]), kT, Es)
    well = configuration_integral(xn, w, kT, E0)
    return rate_unit*np.sqrt(kT/(2*np.pi*m_ox)) * surface/well


flux = {T: flux_prefactor(T) for T in (100.0, 200.0, 300.0, 358.0)}
flux_cold = 2*flux[100.0] - flux[200.0]      # removes the term linear in T
assert abs(flux_cold/nu_star - 1) < 1e-3
assert abs(flux[300.0]/nu_star - 1) < 0.05

# ---------- best dividing plane, for a strongly mixed saddle ----------
rng = np.random.default_rng(7)
Q, _ = np.linalg.qr(rng.normal(size=(5, 5)))
lam_test = np.array([-1.3, 0.6, 1.0, 1.9, 3.0])
D_test = Q @ np.diag(lam_test) @ Q.T


def plane_flux(n, D):
    """Gaussian integral over the plane normal to n, without constants."""
    P = null_space(np.asarray(n).reshape(1, -1))
    lam = np.linalg.eigvalsh(P.T @ D @ P)
    return 1/np.sqrt(np.prod(lam)) if lam[0] > 1e-9 else 1e6


n_start = Q[:, 0] + Q[:, 1:] @ np.array([0.15, -0.12, 0.10, 0.14])
n_unit = n_start/np.linalg.norm(n_start)
det_formula = np.linalg.det(D_test) * (n_unit @ np.linalg.solve(D_test, n_unit))
assert abs(plane_flux(n_unit, D_test)*np.sqrt(det_formula) - 1) < 1e-8
best = minimize(plane_flux, n_start, args=(D_test,), method="Nelder-Mead",
                options=dict(maxiter=6000, maxfev=6000, xatol=1e-8, fatol=1e-13))
assert abs(best.fun*np.sqrt(np.prod(lam_test[1:])) - 1) < 1e-5
assert abs(best.x @ Q[:, 0])/np.linalg.norm(best.x) > 0.999
D_sad = Ks/np.sqrt(np.outer(masses, masses))
tilt = np.radians(20)
n_tilt = np.array([np.cos(tilt), np.sin(tilt), 0, 0, 0])
tilt_excess = plane_flux(n_tilt, D_sad)/plane_flux([1, 0, 0, 0, 0], D_sad)
assert tilt_excess > 1

# ---------- masses, free frame, cause of the lowered prefactor ----------
det_form = nu_b*np.sqrt(np.linalg.det(K0)/abs(np.linalg.det(Ks)))
assert abs(det_form/nu_star - 1) < 1e-9
nu_heavy_gate = vineyard(K0, Ks, masses*np.array([1, 1, 1, 2, 2]))
nu_heavy_ox = vineyard(K0, Ks, masses*np.array([1.1, 1.1, 1.1, 1, 1]))
assert abs(nu_heavy_gate/nu_star - 1) < 1e-8
assert abs(nu_heavy_ox/nu_star*np.sqrt(1.1) - 1) < 1e-8

M_frame = 100.0                     # slides along x; formal value (gate ions alone: 357 u)
to_relative = np.hstack([np.eye(5), np.array([[-1.0], [0], [0], [0], [0]])])
nu_free = vineyard(to_relative.T @ K0 @ to_relative,
                   to_relative.T @ Ks @ to_relative,
                   np.append(masses, M_frame), zero_modes=1)
assert abs(nu_free/(flux_cold*np.sqrt(1 + m_ox/M_frame)) - 1) < 1e-3

_, _, K0_off = stationary(-a, B=0.0)
_, _, Ks_off = stationary(0.0, B=0.0)
nu_gate_off = vineyard(K0_off, Ks_off, masses)
assert nu_star < nu_gate_off and Ks[1, 1] > K0[1, 1]

# ---------- quantum vibrations and tunnelling at 300 K ----------
T_use = 300.0
kT = kB*T_use
w0, ws, wb = h_THz*f0/kT, h_THz*fs[1:]/kT, h_THz*nu_b/kT
level_sum = np.sum(np.exp(-w0[-1]*(np.arange(400) + 0.5)))
assert abs(level_sum*2*np.sinh(w0[-1]/2) - 1) < 1e-10
tunnel = (wb/2)/np.sin(wb/2)
tunnel_integral = quad(lambda e: np.exp(-e)/(1 + np.exp(-2*np.pi*e/wb)),
                       -20, 60, points=[0.0], limit=300)[0]
assert abs(tunnel_integral/tunnel - 1) < 1e-6
vibration = (np.prod(2*np.sinh(w0/2))/np.prod(2*np.sinh(ws/2))
             * kT/h_THz/nu_star)
quantum = vibration*tunnel
D_min = K0/np.sqrt(np.outer(masses, masses))
hbar_over_kT = h_THz/(2*np.pi)/kT             # ps
quantum_lead = 1 + (hbar_over_kT*rate_unit)**2*np.trace(D_min - D_sad)/24
assert abs(quantum - quantum_lead) < 0.01

# ---------- recrossing by friction on the barrier top ----------
friction = 5.0                                # 1/ps, chosen round value
omega_b = 2*np.pi*nu_b                        # 1/ps
g = friction/(2*omega_b)
kappa = np.sqrt(1 + g*g) - g
n_traj, dt = 40000, 0.01                      # time in units of 1/omega_b
v = np.sqrt(-2*np.log(1 - rng.random(n_traj)))  # flux-weighted start speeds
pos = np.zeros(n_traj)
for _ in range(700):
    v += (pos - 2*g*v)*dt + np.sqrt(4*g*dt)*rng.normal(size=n_traj)
    pos += v*dt
kappa_sim = 2*np.mean(pos > 0) - 1            # mirror starts are subtracted
assert abs(kappa_sim - kappa) < 0.012         # statistical error about 0.002

# ---------- applied field ----------
field_MV_cm, charge = 1.0, 2.0
force = charge*field_MV_cm*0.1                # eV/nm; 1 MV/cm = 0.1 V/nm
q0F, E0F, K0F = stationary(-a, F=force)
qsF, EsF, KsF = stationary(0.0, F=force)
lowering = barrier - (EsF - E0F)
first_order = force*(qs[0] - q0[0])
assert abs(lowering - first_order) < 1e-3
nu_field = vineyard(K0F, KsF, masses)
field_factor = nu_field/nu_star*np.exp(lowering/kT)


def hop_rate(T):
    return nu_star*1e12*np.exp(-barrier/(kB*T))


def row(values):
    return ", ".join(f"{val:.3f}" for val in values)


print(f"bare double well: height U0 = {U0} eV, half distance a = {a} nm")
print(f"springs ky, kz, Kg = {ky:.0f}, {kz:.0f}, {Kg:.0f} eV/nm^2")
print(f"gate repulsion B = {B0} eV, b = {b} nm, rho = {rho} nm")
print(f"masses: oxygen {m_ox} u, gate ion {m_gate} u")
print(f"minimum at x = {q0[0]:.4f} nm, gate shift u = {q0[3]:.5f} nm")
print(f"saddle at x = {abs(qs[0]):.4f} nm, gate shift u = {qs[3]:.5f} nm")
print(f"hop length = {2*abs(q0[0]):.4f} nm")
print(f"energy of minimum = {E0:.4f} eV, of saddle = {Es:.4f} eV")
print(f"barrier = {barrier:.4f} eV")
print(f"initial frequencies = {row(f0)} THz")
print(f"real saddle frequencies = {row(fs[1:])} THz")
print(f"size of imaginary saddle frequency = {nu_b:.3f} THz")
print(f"product of 5 initial frequencies = {np.prod(f0):.1f} THz^5")
print(f"product of 4 real saddle ones = {np.prod(fs[1:]):.1f} THz^4")
print(f"Vineyard prefactor = {nu_star:.4f} THz = {nu_star*1e12:.3e} 1/s")
print(f"prefactor from determinants = {det_form:.4f} THz")
for T, val in flux.items():
    print(f"flux prefactor by quadrature, {T:.0f} K = {val:.4f} THz")
print(f"flux prefactor extrapolated to 0 K = {flux_cold:.4f} THz")
print(f"anharmonic factor at 300 K = {flux[300.0]/nu_star:.4f}")
print(f"anharmonic factor at 358 K = {flux[358.0]/nu_star:.4f}")
print(f"oxygen y stiffness, minimum = {K0[1, 1]:.1f} eV/nm^2")
print(f"oxygen y stiffness, saddle = {Ks[1, 1]:.1f} eV/nm^2")
print(f"prefactor with gate repulsion off = {nu_gate_off:.4f} THz")
print(f"prefactor, gate mass doubled = {nu_heavy_gate:.4f} THz")
print(f"prefactor, oxygen mass times 1.1 = {nu_heavy_ox:.4f} THz")
print(f"prefactor, free frame of {M_frame:.0f} u = {nu_free:.4f} THz")
print(f"flux ratio, plane tilted 20 degrees to untilted = {tilt_excess:.4f}")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"hop rate at 300 K = {hop_rate(300.0):.3e} 1/s")
print(f"mean waiting time at 300 K = {1/hop_rate(300.0):.3e} s")
print(f"hop rate at 358 K = {hop_rate(358.0):.3e} 1/s")
print(f"quantum vibration factor at 300 K = {vibration:.4f}")
print(f"tunnelling factor at 300 K = {tunnel:.4f}")
print(f"total quantum factor = {quantum:.4f}, leading term {quantum_lead:.4f}")
print(f"recrossing factor, friction {friction} 1/ps = {kappa:.4f}")
print(f"recrossing factor from trajectories = {kappa_sim:.3f}")
print(f"field = {field_MV_cm} MV/cm, ion charge size = {charge:.0f} e")
print(f"barrier lowering by field = {lowering:.5f} eV")
print(f"first-order barrier lowering = {first_order:.5f} eV")
print(f"prefactor in field = {nu_field:.4f} THz")
print(f"rate factor of field at 300 K = {field_factor:.3f}")
print(f"factor if 30 omitted modes shift by 1 percent = {1.01**30:.3f}")
print(f"rate factor of 0.1 eV barrier error, 300 K = {np.exp(0.1/kT):.1f}")
print("no test failed")
```

It prints:

```
bare double well: height U0 = 0.55 eV, half distance a = 0.14 nm
springs ky, kz, Kg = 400, 300, 1500 eV/nm^2
gate repulsion B = 0.1 eV, b = 0.2 nm, rho = 0.03 nm
masses: oxygen 16.0 u, gate ion 178.5 u
minimum at x = -0.1435 nm, gate shift u = 0.00038 nm
saddle at x = 0.0000 nm, gate shift u = 0.00207 nm
hop length = 0.2871 nm
energy of minimum = 0.0441 eV, of saddle = 0.7431 eV
barrier = 0.6990 eV
initial frequencies = 4.550, 4.552, 6.231, 6.704, 8.099 THz
real saddle frequencies = 4.618, 4.686, 6.413, 9.665 THz
size of imaginary saddle frequency = 4.674 THz
product of 5 initial frequencies = 7006.2 THz^5
product of 4 real saddle ones = 1341.2 THz^4
Vineyard prefactor = 5.2238 THz = 5.224e+12 1/s
prefactor from determinants = 5.2238 THz
flux prefactor by quadrature, 100 K = 5.2135 THz
flux prefactor by quadrature, 200 K = 5.2030 THz
flux prefactor by quadrature, 300 K = 5.1923 THz
flux prefactor by quadrature, 358 K = 5.1860 THz
flux prefactor extrapolated to 0 K = 5.2240 THz
anharmonic factor at 300 K = 0.9940
anharmonic factor at 358 K = 0.9928
oxygen y stiffness, minimum = 429.2 eV/nm^2
oxygen y stiffness, saddle = 607.4 eV/nm^2
prefactor with gate repulsion off = 5.8558 THz
prefactor, gate mass doubled = 5.2238 THz
prefactor, oxygen mass times 1.1 = 4.9807 THz
prefactor, free frame of 100 u = 5.6262 THz
flux ratio, plane tilted 20 degrees to untilted = 1.0816
kT at 300 K = 0.02585 eV
hop rate at 300 K = 9.460e+00 1/s
mean waiting time at 300 K = 1.057e-01 s
hop rate at 358 K = 7.555e+02 1/s
quantum vibration factor at 300 K = 1.0145
tunnelling factor at 300 K = 1.0237
total quantum factor = 1.0385, leading term 1.0371
recrossing factor, friction 5.0 1/ps = 0.9185
recrossing factor from trajectories = 0.919
field = 1.0 MV/cm, ion charge size = 2 e
barrier lowering by field = 0.02849 eV
first-order barrier lowering = 0.02871 eV
prefactor in field = 5.1876 THz
rate factor of field at 300 K = 2.989
factor if 30 omitted modes shift by 1 percent = 1.348
rate factor of 0.1 eV barrier error, 300 K = 47.9
no test failed
```
